# The short diode as an RC line and as a set of RC branches

## 1. Premises and conventions

The diode is a p⁺–n junction with a thin n-type base. Position in the base is $z$, with $z=0$ at the edge of the depletion layer and $z=W$ at the back contact. The derivation rests on these premises:

- The problem is one-dimensional, with area $A$ and fixed $W$.
- Holes in the base move by diffusion alone, with constant diffusivity $D$.
- No holes recombine inside the base. This is what "short" means here.
- The hole density at $z=0$ follows the junction voltage without delay: $p(0,t)=p_{n0}\,e^{V(t)/V_T}$, with $V_T=kT/q$ and $p_{n0}$ the equilibrium density.
- The hole current entering the base at $z=0$ is the current counted. Electron injection into the p⁺ side, the charging current of the depletion layer and ohmic voltage drops are left out of the model.

Two back contacts will be compared. An **absorbing** contact holds $p(W,t)=p_{n0}$. A **reflecting** contact passes electrons but no holes, so $\partial p/\partial z=0$ at $z=W$.

The voltage is $V(t)=V_0+\mathrm{Re}(v\,e^{st})$ with $s=j\omega$, $\omega>0$, and all results are of first order in $v/V_T$. Current is positive when holes flow into the base. The admittance is $Y=i(0)/v$.

## 2. The linearised problem

Write $p(z,t)=\bar p(z)+\mathrm{Re}(p_1(z)e^{st})$. The diffusion equation $\partial p/\partial t=D\,\partial^2p/\partial z^2$ is linear, so the varying part obeys

$$s\,p_1=D\,\frac{d^2p_1}{dz^2}. \tag{1}$$

Let $P_0=p_{n0}e^{V_0/V_T}$ be the steady hole density at $z=0$. Expanding the exponential to first order gives

$$p_1(0)=\frac{P_0}{V_T}\,v. \tag{2}$$

At the back, $p_1(W)=0$ for the absorbing contact and $p_1'(W)=0$ for the reflecting one. The varying hole current is $i(z)=-qAD\,p_1'(z)$.

> **Predict.** Equation (2) turns a density into a voltage at $z=0$. If the same conversion is used at every $z$, which electrical network do the equations describe?

Define the voltage-like quantity $u(z)=V_Tp_1(z)/P_0$, so that $u(0)=v$. The current law becomes the first equation below. Differentiating $i=-qADp_1'$ and inserting (1) gives $i'=-sqAp_1$, which is the second:

$$\frac{du}{dz}=-r\,i,\qquad \frac{di}{dz}=-s\,c\,u,\qquad r=\frac{V_T}{qADP_0},\qquad c=\frac{qAP_0}{V_T}. \tag{3}$$

These are the equations of a line with series resistance $r$ per length and shunt capacitance $c$ per length. The resistance stands for diffusion and the capacitance for the storage of holes. The absorbing contact sets $u(W)=0$, a short circuit at the far end. The reflecting contact sets $i(W)=0$, an open circuit.

For the whole line, define

$$g_0=\frac{1}{rW}=\frac{qADP_0}{V_TW},\qquad cW=g_0\frac{W^2}{D}. \tag{4}$$

The second relation follows from $rc=1/D$.

## 3. Closed forms for the admittance

Let $\kappa=\sqrt{s/D}$ and $x=\kappa W$, so that

$$x^2=\frac{sW^2}{D}.$$

Take the root with positive real part. Eliminating $i$ from (3) gives $u''=\kappa^2u$. The solutions that equal $v$ at $z=0$ and meet the two back conditions are

$$u_{\rm abs}=v\,\frac{\sinh\kappa(W-z)}{\sinh\kappa W},\qquad u_{\rm ref}=v\,\frac{\cosh\kappa(W-z)}{\cosh\kappa W}.$$

With $i=-u'/r$ and $\kappa/r=g_0x$, the currents at $z=0$ give

$$Y_{\rm abs}=g_0\,x\coth x,\qquad Y_{\rm ref}=g_0\,x\tanh x. \tag{5}$$

> **Predict.** What do the two admittances become as $\omega\to0$?

Since $x\coth x\to1$, the absorbing diode keeps the conductance $g_0$. The static characteristic agrees: the steady profile is a straight line from $P_0$ to $p_{n0}$, the current is $I_0=qAD(P_0-p_{n0})/W$, and $dI_0/dV_0=g_0$.

Since $x\tanh x\to0$, the reflecting diode has no static conductance. Its holes can neither recombine nor leave through the back, so its steady profile is flat and its steady current is zero. For this contact $g_0$ is a scale set by (4), not the slope of a static characteristic.

At the other extreme the contacts stop mattering. The identity $\coth x-\tanh x=2/\sinh2x$ gives

$$Y_{\rm abs}-Y_{\rm ref}=\frac{2g_0x}{\sinh 2x}\to0\qquad(\omega\to\infty),$$

because the real part of $x$ grows without bound. Both admittances then approach $g_0x=(qAP_0/V_T)\sqrt{sD}$, in which $W$ has dropped out.

## 4. Partial fractions for the absorbing contact

A finite network of resistors and capacitors has an admittance that is a rational function of $s$. The task is to write (5) as a sum of such functions.

Start from Euler's product,

$$\sinh x=x\prod_{n=1}^{\infty}\left(1+\frac{x^2}{n^2\pi^2}\right),$$

which converges uniformly on every bounded set of complex $x$. Where $\sinh x\neq0$, its logarithm may therefore be differentiated term by term. The zeros have $x^2=-n^2\pi^2$ or $x=0$, whereas here $x^2=j\omega W^2/D$ is imaginary and nonzero. The derivative, multiplied by $x$, is

$$x\coth x=1+\sum_{n=1}^{\infty}\frac{2x^2}{x^2+n^2\pi^2}. \tag{6}$$

> **Predict.** One term of the sum vanishes at low frequency and tends to 2 at high frequency. Which two-element circuit does that?

A resistor $R$ in series with a capacitor $C$ has the admittance

$$y=\frac{1}{R+1/(sC)}=\frac{sC}{1+sRC}. \tag{7}$$

Put $x^2=sW^2/D$ into term $n$ of (6) and divide numerator and denominator by $n^2\pi^2$:

$$g_0\,\frac{2x^2}{x^2+n^2\pi^2}=\frac{s\,\dfrac{2g_0W^2}{n^2\pi^2D}}{1+s\,\dfrac{W^2}{n^2\pi^2D}}.$$

Comparison with (7) gives first $C_n$, then $RC_n$, and from their ratio $R$:

$$R=\frac1{2g_0},\qquad C_n=\frac{2g_0W^2}{n^2\pi^2D},\qquad n=1,2,3,\dots \tag{8}$$

The Foster circuit of the absorbing diode is thus a conductance $g_0$ in parallel with infinitely many series RC branches. All branches share one resistance, and their capacitances fall as $1/n^2$.

### The low-frequency capacitance

For $\omega\to0$ each branch acts as its capacitor to first order in $s$. With $\sum1/n^2=\pi^2/6$,

$$\sum_{n=1}^{\infty}C_n=\frac{g_0W^2}{3D},\qquad \frac{C_1}{\sum C_n}=\frac{6}{\pi^2}. \tag{9}$$

The first branch carries 60.8 percent of the total.

> **Predict.** Is this capacitance equal to the derivative of the stored charge with respect to voltage?

The steady excess profile is a triangle, so the stored charge is $Q=qAW(P_0-p_{n0})/2$ and $dQ/dV_0=g_0W^2/(2D)$. This exceeds the sum in (9). The back contact accounts for the difference. From $u_{\rm abs}$, the current leaving there is

$$i(W)=g_0v\,\frac{x}{\sinh x}=g_0v\left(1-\frac{x^2}{6}+\dots\right),$$

while $i(0)=g_0v(1+x^2/3+\dots)$. Their difference is $g_0v\,x^2/2=s\,v\,g_0W^2/(2D)$, which is the rate of change of the stored charge. Two thirds of that charging current appears at the junction, and one third appears as a reduction of the current at the back.

## 5. Partial fractions for the reflecting contact

> **Predict.** The far end is now open. Where do the poles of $x\tanh x$ lie, and does a separate parallel conductance remain?

No new product is needed. The identity $\tanh x=2\coth2x-\coth x$ gives

$$x\tanh x=(2x)\coth(2x)-x\coth x.$$

Use (6) for each part. In the first part, with $m$ as the index,

$$\frac{2(2x)^2}{(2x)^2+m^2\pi^2}=\frac{2x^2}{x^2+(m/2)^2\pi^2}.$$

Both sums converge absolutely, since their terms fall as the inverse square of the index, so their terms may be regrouped. The leading ones cancel. The even terms $m=2n$ cancel the entire second sum. The odd terms $m=2n-1$ survive:

$$x\tanh x=\sum_{n=1}^{\infty}\frac{2x^2}{x^2+(n-\tfrac12)^2\pi^2}. \tag{10}$$

The integers of (6) have been replaced by half-integers, and the constant term is gone. Matching each term to (7) as before yields

$$R=\frac{1}{2g_0},\qquad C_n=\frac{2g_0W^2}{(n-\frac12)^2\pi^2D},\qquad \tau_n=RC_n=\frac{W^2}{(n-\frac12)^2\pi^2D}. \tag{11}$$

The Foster circuit of the reflecting diode consists of these branches in parallel, with no conductance beside them. Every path contains a capacitor, in agreement with the zero static current.

> **Predict.** Holes can no longer escape at the back. What should the capacitances add up to?

They should add up to the full capacitance of the line, $cW$. To check this, split the sum over all integers into even and odd parts. The even part of $\sum1/m^2$ is one quarter of the whole, so the odd part is $\frac34\cdot\pi^2/6=\pi^2/8$. Since $(n-\frac12)^2=(2n-1)^2/4$, the sum of $1/(n-\frac12)^2$ is $\pi^2/2$. Hence

$$\sum_{n=1}^{\infty}C_n=\frac{g_0W^2}{D}=\frac{qAWP_0}{V_T},\qquad \frac{C_1}{\sum C_n}=\frac{8}{\pi^2}. \tag{12}$$

The steady profile is flat, so the hole charge is $qAWP_0$, and its derivative with respect to $V_0$ is this same capacitance. At equal $g_0$, $W$ and $D$ it is three times the capacitance in (9).

## 6. A small voltage step

The branches also give the transient. Let the reflecting diode rest at $V_0$, and let the voltage rise by a small amount $\Delta V$ at $t=0$. Each branch capacitor charges through its own $R$, so its current is $(\Delta V/R)e^{-t/\tau_n}$. Adding the branches gives

$$\Delta i(t)=2g_0\,\Delta V\sum_{n=1}^{\infty}e^{-t/\tau_n},\qquad t>0. \tag{13}$$

> **Predict.** How much faster does the second branch decay than the first?

From (11), $\tau_1/\tau_2=(3/2)^2/(1/2)^2=9$. At $t=\tau_1$ the second branch current is therefore $e^{-8}$ times the first. The total charge delivered is $\Delta V\sum C_n$, in agreement with (12).

## 7. Cutting the circuit to a finite size

Keep the first $N$ branches of the reflecting diode and replace all the others by one capacitor,

$$C_{>N}=\frac{g_0W^2}{D}-\sum_{n=1}^{N}C_n. \tag{14}$$

> **Predict.** The replacement deletes the resistors of the higher branches. In which power of $\omega$ does the error start?

For one replaced branch, the true admittance minus that of its capacitor is

$$\frac{sC_n}{1+s\tau_n}-sC_n=-\frac{s^2C_n\tau_n}{1+s\tau_n}.$$

For $s=j\omega$ the denominator has modulus at least 1, and $\tau_n\le\tau_{N+1}$ for every replaced branch. The triangle inequality then bounds the total error:

$$|Y_{\rm ref}-Y_N|\le\omega^2\,\tau_{N+1}\,C_{>N}. \tag{15}$$

The error starts at order $\omega^2$, and (15) bounds its size by the longest replaced time constant and the total replaced capacitance.

## 8. Numerical illustration: a reflecting back contact

Consider a model semiconductor diode at 300 K and a signal frequency of 50 MHz. Its parameters are assumed: base width $W=$ 2 µm, hole diffusivity $D=$ 10 cm²/s, area $A=$ 0.01 mm², edge density $P_0=$ 10¹⁵ cm⁻³ and donor density 10¹⁷ cm⁻³. The hole density is 1.00 percent of the donor density.

**Scales.** The thermal voltage is $V_T=$ 25.9 mV and the diffusion time is $W^2/D=$ 4.00 ns. Equation (4) gives $g_0=$ 31.0 mA/V, so each branch resistance is $R=$ 16.1 Ω. By (12) the capacitances add up to 124 pF.

**Branches.** Equation (11) gives the first three:

| $n$ | $C_n$ (pF) | $\tau_n$ (ns) |
|---|---|---|
| 1 | 100 | 1.62 |
| 2 | 11.2 | 0.180 |
| 3 | 4.02 | 0.0648 |

The first branch holds 81.1 percent of the total capacitance.

> **Predict.** At the signal frequency, will the capacitance $\mathrm{Im}\,Y/\omega$ lie above or below the sum of the $C_n$?

By (7), each branch contributes $C_n/(1+\omega^2\tau_n^2)$ to $\mathrm{Im}\,Y/\omega$, which is less than $C_n$. The answer is below.

**Admittance.** Here $\omega W^2/D=$ 1.26. The closed form $g_0x\tanh x$ gives a conductance of 13.0 mA/V and a capacitance $\mathrm{Im}\,Y/\omega=$ 103 pF. The conductance comes from the branch resistors, since this diode has no static conductance.

**Reduced circuit.** Keep one branch and add the capacitor $C_{>1}=$ 23.5 pF. This circuit gives a conductance of 12.8 mA/V and a capacitance of 103 pF. The modulus of its admittance error is 0.236 mA/V, below the bound of 0.417 mA/V from (15), and equals 0.67 percent of $|Y_{\rm ref}|$.